\textbf{Student.} A blister buckles to relieve compression. Why would a straight one buckle again?

\textbf{Lecturer.} Take a linear elastic film of thickness $h$, Young's modulus $E$ and Poisson ratio $0<\nu<1/2$, under equi-biaxial compression $\sigma$. It is detached over $|x|<b$, clamped to a rigid substrate at both edges, and infinitely long in $y$. Use von Kármán plate theory: $h\ll b$ and small slopes. Stresses are thickness averages, positive in compression, and $\bar E=E/(1-\nu^2)$.

In-plane equilibrium makes $\sigma_x$ uniform. The lowest clamped solution of $(\bar Eh^2/12)w''''+\sigma_xw''=0$, with maximum slope $\theta$, is
\begin{equation}
w=\frac{\theta b}{\pi}\left(1+\cos\frac{\pi x}{b}\right),\qquad
\sigma_x=\sigma_c=\frac{\pi^2\bar Eh^2}{12b^2}.
\end{equation}

\textbf{Student.} So the stress drops to $\sigma_c$. Done.

\textbf{Lecturer.} Across the blister, yes. With fixed edges, the mean transverse stretch is $\langle w'^2\rangle/2=\theta^2/4$, while the axial strain is unchanged. Hooke's law gives $\sigma-\sigma_c=\bar E\theta^2/4$ and $\sigma-\sigma_y=\nu\bar E\theta^2/4$. Hence, for $\sigma>\sigma_c$,
\begin{equation}
\sigma_y=(1-\nu)\sigma+\nu\sigma_c,\qquad
\sigma_y-\sigma_c=(1-\nu)(\sigma-\sigma_c)>0.
\end{equation}

\textbf{Student.} Dimensional analysis lets $\sigma_y/\sigma$ depend on three groups: $\sigma/\bar E$, $h/b$ and $\nu$.

\textbf{Lecturer.} The first two merge:
\begin{equation}
\frac{\sigma_y}{\sigma}=1-\nu+\frac{\nu}{s},\qquad
s=\frac{\sigma}{\sigma_c}=\frac{b^2}{b_c^2},\qquad
b_c=\pi h\sqrt{\frac{\bar E}{12\sigma}}.
\end{equation}
Narrow, thick or weakly stressed strips have $s<1$ and stay flat, with $\sigma_y=\sigma$. Just above onset, put $s=1+\epsilon$ and expand $1/s$:
\begin{equation}
\sigma_y/\sigma=1-\nu\epsilon+\nu\epsilon^2+O(\epsilon^3).
\end{equation}
Wide, thin or strongly stressed strips approach $1-\nu$, with correction $\nu/s\propto h^2/(\sigma b^2)$. The crossover, at half the limiting relief, is $s=2$.

\textbf{Student.} Surely large $s$ violates small slopes.

\textbf{Lecturer.} No: $\theta=2\sqrt{(\sigma-\sigma_c)/\bar E}<2\sqrt{\sigma/\bar E}$, so small strain suffices at any width.

\textbf{Student.} Then a large Poisson ratio could remove the excess.

\textbf{Lecturer.} At most half of it. As $\nu\to0$, $\sigma_y$ tends to $\sigma$, with correction $-\nu(\sigma-\sigma_c)$. As $\nu\to1/2$, it tends to $(\sigma+\sigma_c)/2$, with correction $(1/2-\nu)(\sigma-\sigma_c)$.

\textbf{Student.} Stress isn't energy. How much is left?

\textbf{Lecturer.} Per unit area, add the membrane energy $h(\sigma_x^2+\sigma_y^2-2\nu\sigma_x\sigma_y)/(2E)$ and the mean bending energy $\bar Eh^3\langle w''^2\rangle/24=h\sigma_c(\sigma-\sigma_c)/\bar E$. Divide by the flat film's $U_0=(1-\nu)h\sigma^2/E$:
\begin{equation}
\frac{U}{U_0}=\frac{1-\nu}{2}+\frac{1+\nu}{2}\,\frac{2s-1}{s^2}.
\end{equation}
The first term is locked in by the fixed axial strain. The second decays as $(1+\nu)/s$ at large $s$. Equating them, the locked part dominates beyond
\begin{equation}
s_*=\frac{1+\nu+\sqrt{2\nu(1+\nu)}}{1-\nu}.
\end{equation}

\textbf{Student.} How would a telephone-cord shape reach that energy?

\textbf{Lecturer.} An added deflection $w_1(x,y)$ stretches the film axially by $(\partial_yw_1)^2/2$, contributing $-h\sigma_y(\partial_yw_1)^2/2$ to the energy density. A sinuous perturbation grows if this term and its transverse counterpart outweigh the added bending and stretching. Raising $\sigma$ increases the axial coefficient, while the transverse one stays fixed by $\sigma_c$.

\textbf{Student.} Numbers, then, for molybdenum on silicon.

\textbf{Lecturer.} Model the silicon as rigid and the film as (001)-oriented, with the blister along a cube axis. The straight solution then involves no shear in the cube axes. Compiled room-temperature values (Blaschke), $C_{11}=463.7$ GPa and $C_{12}=157.8$ GPa, give
\begin{equation}
\nu=\frac{C_{12}}{C_{11}+C_{12}}=0.254,\qquad
\bar E=C_{11}-\frac{C_{12}^2}{C_{11}}=410\ \mathrm{GPa}.
\end{equation}
Assume $h=200$ nm, $b=5\,\mu$m and $\sigma=2$ GPa. This model has $b_c=2.60\,\mu$m, $s=3.71$ and $\theta=0.119$. The transverse compression falls to 0.540 GPa, but the axial compression remains 1.63 GPa, against a wide-blister limit of 1.49 GPa. Since $s$ exceeds $s_*=2.75$, the locked energy dominates: the blister retains 66.6 percent of $U_0$, of which 37.3 percentage points are locked in axially.